\section*{The Inden–Hillert–Jarl magnetic free energy from its heat capacity}

\section{Definitions and conventions}

Consider a ferromagnet at fixed pressure and composition, with Curie temperature $T_C$ and mean moment $\beta$ per atom, measured in Bohr magnetons. Both are constants here, and
\begin{equation}
\tau=\frac{T}{T_C}.
\end{equation}
The symbols $C$, $H$, $S$ and $G=H-TS$ denote the magnetic parts of the heat capacity, enthalpy, entropy and Gibbs energy per atom. That these parts can be separated from the vibrational and electronic ones is an assumption of the model. Boltzmann's constant is $k$; for molar quantities it is replaced by the gas constant.

The zero of all magnetic functions is the fully disordered paramagnet, so $H$ and $S$ vanish as $T\to\infty$. From $dH=C\,dT$ and $dS=(C/T)\,dT$,
\begin{equation}
\frac{H(\tau)}{kT_C}=-\int_\tau^\infty\frac{C}{k}\,d\tau',\qquad
\frac{S(\tau)}{k}=-\int_\tau^\infty\frac{C}{k}\,\frac{d\tau'}{\tau'} .
\label{eq:ref}
\end{equation}
Both are negative at finite temperature: the partly ordered state has less energy and less entropy than the reference. The total Gibbs energy of the phase is that of the hypothetical disordered paramagnet plus $G$.

The model heat capacity is
\begin{equation}
\frac{C}{k}=
\begin{cases}
2K_-\left(\tau^{3}+\tfrac13\tau^{9}+\tfrac15\tau^{15}\right), & \tau<1,\\[4pt]
2K_+\left(\tau^{-5}+\tfrac13\tau^{-15}+\tfrac15\tau^{-25}\right), & \tau>1.
\end{cases}
\label{eq:C}
\end{equation}
The part above $T_C$ represents short-range magnetic order that survives the loss of long-range order. The amplitudes $K_\pm$ are fixed by two conditions:
\begin{align}
\int_0^\infty \frac{C}{k}\,\frac{d\tau}{\tau}&=\ln(\beta+1),\label{eq:condS}\\
H_+&=p\,(H_-+H_+),\qquad 0<p<1,\label{eq:condH}
\end{align}
where $H_-$ and $H_+$ are the enthalpies absorbed on heating from $0$ to $T_C$ and from $T_C$ to infinity. The fraction $p$ depends on the crystal structure; the conventional values are $0.40$ for bcc and $0.28$ for other structures. The exponents, the number of terms and $p$ are inputs to the model. The rest follows by integration.

\section{Where the two ingredients come from}

\subsection{The series}

Subtracting $\ln(1-x)=-x-\frac{x^2}{2}-\frac{x^3}{3}-\dots$ from $\ln(1+x)=x-\frac{x^2}{2}+\frac{x^3}{3}-\dots$ cancels the even powers:
\begin{equation}
\ln\frac{1+x}{1-x}=2\left(x+\frac{x^3}{3}+\frac{x^5}{5}+\dots\right),\qquad |x|<1.
\label{eq:log}
\end{equation}
Equation \eqref{eq:C} keeps three terms of this series, with $x=\tau^3$ below $T_C$ and $x=\tau^{-5}$ above. The full logarithm diverges at $x=1$ and so imitates the sharp peak at the Curie point. The truncated series has the finite value $2(1+\frac13+\frac15)=\frac{46}{15}$ there, and its integrals are elementary.

\subsection{The total entropy}

Let each atom carry a localized spin $s$ with $g$-factor 2. If the ground state is fully polarized, the moment is $\beta=2s$. For $N$ spins with partition function $Z$ and mean energy $U$, the entropy is $k\ln Z+U/T$. As $T\to\infty$ all Boltzmann factors tend to 1, so $Z\to(2s+1)^N$ and $U/T\to0$. As $T\to0$ the entropy tends to $k$ times the logarithm of the ground-state degeneracy. For an isotropic ferromagnet in zero field this degeneracy is $2Ns+1$, and its contribution per spin, $k\ln(2Ns+1)/N$, vanishes for large $N$. The entropy gained per spin is therefore
\begin{equation}
k\ln(2s+1)=k\ln(\beta+1),
\end{equation}
whatever the strength of the ferromagnetic coupling, as long as it is not zero. The coupling decides at which temperatures the entropy is gained, not how much.

A ring of four coupled spins with $s=1$ shows this in numbers. A uniform field along one axis, comparable in size to the exchange, makes its ground state nondegenerate. Integrating $C/T$ obtained from the exact levels gives $1.0986\,k$ per site for two exchange constants that differ by a factor of five, in agreement with $\ln3$.

This count gives $\ln(\beta+1)$ when all atoms carry the same localized spin. For itinerant moments, with non-integer $\beta$, no such count of states exists, and $\ln(\beta+1)$ is an interpolation. In an alloy of localized spins with moments $\beta_i$ and fractions $x_i$ the count gives $\sum_i x_i\ln(\beta_i+1)$, which lies below $\ln(\beta+1)$ of the mean moment because the logarithm is concave. For equal numbers of spins $\frac12$ and $\frac32$ the mean moment is $\beta=2$, but the entropy per atom is $\frac12(\ln2+\ln4)\,k=1.040\,k$ rather than $k\ln3=1.099\,k$. The use of the mean moment in \eqref{eq:condS} is then an approximation.

\section{The amplitudes}

For a power $\tau^m$ below $T_C$ the entropy integral is $\int_0^1\tau^{m-1}d\tau=1/m$. For a power $\tau^{-n}$ above $T_C$ it is $\int_1^\infty\tau^{-n-1}d\tau=1/n$. The entropies gained in the two ranges are therefore
\begin{align}
\frac{S_-}{k}&=2K_-\left(\frac13+\frac1{27}+\frac1{75}\right)
=2K_-\,\frac{225+25+9}{675}=\frac{518}{675}K_-,\label{eq:Sm}\\
\frac{S_+}{k}&=2K_+\left(\frac15+\frac1{45}+\frac1{125}\right)
=2K_+\,\frac{225+25+9}{1125}=\frac{518}{1125}K_+.\label{eq:Sp}
\end{align}
The enthalpy integrals are $\int_0^1\tau^{m}d\tau=1/(m+1)$ and $\int_1^\infty\tau^{-n}d\tau=1/(n-1)$, so
\begin{align}
\frac{H_-}{kT_C}&=2K_-\left(\frac14+\frac1{30}+\frac1{80}\right)
=2K_-\,\frac{60+8+3}{240}=\frac{71}{120}K_-,\label{eq:Hm}\\
\frac{H_+}{kT_C}&=2K_+\left(\frac14+\frac1{42}+\frac1{120}\right)
=2K_+\,\frac{210+20+7}{840}=\frac{79}{140}K_+.\label{eq:Hp}
\end{align}

Condition \eqref{eq:condH} rearranges to $H_-=(1/p-1)H_+$. With \eqref{eq:Hm} and \eqref{eq:Hp},
\begin{equation}
K_-=\frac{120}{71}\,\frac{79}{140}\left(\frac1p-1\right)K_+
=\frac{474}{497}\left(\frac1p-1\right)K_+ .
\label{eq:ratio}
\end{equation}
Condition \eqref{eq:condS} requires $(S_-+S_+)/k=\ln(\beta+1)$. Inserting \eqref{eq:Sm}, \eqref{eq:Sp} and \eqref{eq:ratio}, with
\begin{equation}
\frac{518}{675}\cdot\frac{474}{497}
=\frac{518}{497}\cdot\frac{474}{675}
=\frac{74}{71}\cdot\frac{158}{225}=\frac{11692}{15975},
\end{equation}
gives
\begin{equation}
K_+=\frac{\ln(\beta+1)}{D},\qquad
D=\frac{518}{1125}+\frac{11692}{15975}\left(\frac1p-1\right).
\label{eq:D}
\end{equation}
Both amplitudes are positive for $0<p<1$, so the heat capacity is positive as well.

\section{Integration to the free energy}

\subsection{Above the Curie point}

Take one term $a\tau^{-n}$ of $C/k$. By \eqref{eq:ref} it contributes
\begin{equation}
\frac{H}{kT_C}:\ -\frac{a\,\tau^{1-n}}{n-1},\qquad
\frac{S}{k}:\ -\frac{a\,\tau^{-n}}{n}.
\end{equation}
Since $G/(kT)=H/(kT_C\tau)-S/k$, its contribution to $G/(kT)$ is
\begin{equation}
-a\tau^{-n}\left(\frac1{n-1}-\frac1n\right)=-\frac{a\,\tau^{-n}}{n(n-1)} .
\label{eq:termhigh}
\end{equation}
The three terms have $a=2K_+,\ \frac23K_+,\ \frac25K_+$ and $n=5,15,25$. Their coefficients are $\frac{2}{20}=\frac1{10}$, $\frac{2}{3\cdot210}=\frac1{315}$ and $\frac{2}{5\cdot600}=\frac1{1500}$, each times $-K_+$.

\subsection{Below the Curie point}

Here it is simpler to integrate upward from $T=0$. By \eqref{eq:ref} the starting values are minus the total enthalpy and minus the total entropy:
\begin{equation}
H(0)=-H_{\rm tot},\qquad S(0)=-k\ln(\beta+1).
\label{eq:start}
\end{equation}
Condition \eqref{eq:condH} gives $H_{\rm tot}=H_+/p$, so with \eqref{eq:Hp} and \eqref{eq:D}
\begin{equation}
H_{\rm tot}=kT_C\,\ln(\beta+1)\,\frac{79}{140\,p\,D}.
\label{eq:Htot}
\end{equation}
A term $a\tau^m$ of $C/k$ adds $a\tau^{m+1}/(m+1)$ to $H/(kT_C)$ and $a\tau^m/m$ to $S/k$. Its contribution to $G/(kT)$ is
\begin{equation}
a\tau^m\left(\frac1{m+1}-\frac1m\right)=-\frac{a\,\tau^m}{m(m+1)} .
\label{eq:termlow}
\end{equation}
With $a=2K_-,\ \frac23K_-,\ \frac25K_-$ and $m=3,9,15$, the coefficients are $\frac{2}{12}=\frac16$, $\frac{2}{3\cdot90}=\frac1{135}$ and $\frac{2}{5\cdot240}=\frac1{600}$, each times $-K_-$. Together with \eqref{eq:start},
\begin{equation}
\frac{G}{kT}=\ln(\beta+1)-\frac{H_{\rm tot}}{kT_C\,\tau}
-K_-\left(\frac{\tau^3}{6}+\frac{\tau^9}{135}+\frac{\tau^{15}}{600}\right).
\label{eq:Glow}
\end{equation}
The first term is $-S(0)/k$, the entropy that the ordered state lacks.

\subsection{Result}

Equations \eqref{eq:ratio}, \eqref{eq:D} and \eqref{eq:Htot} make every term proportional to $\ln(\beta+1)$:
\begin{equation}
G=kT\ln(\beta+1)\,g(\tau),
\label{eq:G}
\end{equation}
where for $\tau\le1$
\begin{equation}
g=1-\frac1D\left[\frac{79}{140\,p\,\tau}
+\frac{474}{497}\left(\frac1p-1\right)
\left(\frac{\tau^3}{6}+\frac{\tau^9}{135}+\frac{\tau^{15}}{600}\right)\right],
\label{eq:glow}
\end{equation}
and for $\tau\ge1$
\begin{equation}
g=-\frac1D\left(\frac{\tau^{-5}}{10}+\frac{\tau^{-15}}{315}
+\frac{\tau^{-25}}{1500}\right).
\label{eq:ghigh}
\end{equation}
The numerical check compares these expressions with direct quadrature of the heat capacity.

\section{Behaviour of the function}

\subsection{The Curie point}

The heat capacity \eqref{eq:C} is finite, so its integrals $H$ and $S$ are continuous at $\tau=1$. Hence $G$ and its slope $dG/dT=-S$ are continuous too, for every $p$. The two branches were integrated from opposite ends, so their agreement at $\tau=1$ is a useful check on the coefficients.

The curvature is $d^2G/dT^2=-C/T$, and $C$ jumps. From \eqref{eq:C} the limits are $\frac{46}{15}kK_-$ below and $\frac{46}{15}kK_+$ above, with the ratio given by \eqref{eq:ratio}. The ratio is 1 for $p=474/971\approx0.49$; for smaller $p$ the heat capacity drops on heating through $T_C$. That the jump is finite results from truncation: with the full logarithm both limits diverge. The jump is a property of the assumed form \eqref{eq:C} and is not derived from the critical behaviour of a magnet.

\subsection{Low and high temperature}

As $\tau\to0$, $G\to-H_{\rm tot}$ and $C\to2kK_-\tau^3$. Spin waves in an isotropic three-dimensional ferromagnet behave differently. Their energy is quadratic in the wave vector, so their density of states grows as $\varepsilon^{1/2}$ and their thermal energy as
\begin{equation}
\int_0^\infty\frac{\varepsilon^{3/2}\,d\varepsilon}{e^{\varepsilon/kT}-1}\propto T^{5/2}.
\end{equation}
Their heat capacity therefore goes as $T^{3/2}$, and at sufficiently low temperature the model gives too small a magnetic heat capacity.

As $\tau\to\infty$, $G\to-kT\ln(\beta+1)\,\tau^{-5}/(10D)$, which vanishes as $\tau^{-4}$. This decay is also a model choice. For localized spins with bounded energies, the heat capacity is the energy variance divided by $kT^2$, and the variance tends to a constant at high temperature. The tail then falls as $T^{-2}$, more slowly than the model's $T^{-5}$.

\subsection{The role of $p$}

Multiplying \eqref{eq:D} by $p$ gives
\begin{equation}
pD=\frac{518}{1125}\,p+\frac{11692}{15975}\,(1-p).
\end{equation}
The second coefficient is the larger, so $pD$ falls as $p$ rises, and by \eqref{eq:Htot} $H_{\rm tot}$ rises. The reason is that the total entropy is fixed: entropy gained at a higher temperature costs more heat, since $dH=T\,dS$. The factor $D$ itself also falls, so by \eqref{eq:ghigh} a larger $p$ leaves more magnetic stabilization above $T_C$.

For $p\to0$, $K_+\to0$ and all magnetic heat is absorbed below $T_C$. This is the situation in mean-field theory, where the energy in zero field depends on the magnetization alone and does not change once that has vanished.

\subsection{The cost of truncation}

If the full logarithm \eqref{eq:log} is kept, the entropy integrals follow from $\sum_{j\ge0}(2j+1)^{-2}=\pi^2/8$:
\begin{equation}
\frac{S_-}{k}=\frac23\,\frac{\pi^2}{8}K_-=\frac{\pi^2}{12}K_-,\qquad
\frac{S_+}{k}=\frac25\,\frac{\pi^2}{8}K_+=\frac{\pi^2}{20}K_+ .
\end{equation}
At equal amplitudes the truncated integrals, $0.767$ and $0.460$, are about 7\% below the full ones, $0.822$ and $0.493$. The total entropy does not suffer, because \eqref{eq:condS} is imposed on the truncated series itself and raises its amplitudes. When both versions obey the same two conditions, the largest difference between their free energies is $0.0080\,kT_C\ln(\beta+1)$ for $p=0.40$ and $0.0101\,kT_C\ln(\beta+1)$ for $p=0.28$ at the ten temperatures compared, which run from $0.05\,T_C$ to $4\,T_C$.

\section{Worked example}

Take the round model parameters $T_C=1000$~K and $\beta=2$, so that $\ln(\beta+1)=1.0986$ and $kT_C=86.17$~meV. For $p=0.40$, $1/p-1=1.5$, and \eqref{eq:D} and \eqref{eq:ratio} give
\begin{align}
D&=\frac{518}{1125}+1.5\times\frac{11692}{15975}=1.5583,\\
K_+&=\frac{1.0986}{1.5583}=0.7050,\qquad
K_-=\frac{474}{497}\times1.5\times0.7050=1.0086 .
\end{align}
The heat capacity is $3.09\,k$ per atom just below $T_C$ and $2.16\,k$ just above. The total enthalpy is
\begin{equation}
H_{\rm tot}=\frac{79}{140\times0.40}\times0.7050\;kT_C=0.9946\,kT_C=85.7\ \text{meV per atom},
\end{equation}
or $8.27$~kJ/mol. Of this, 40\%, or $34.3$~meV, is absorbed above $T_C$. The entropy gained there is $\frac{518}{1125}\times0.7050\,k=0.325\,k$, which is 30\% of the total. The enthalpy fraction exceeds the entropy fraction because each unit of entropy gained above $T_C$ costs more heat than one gained below.

At the Curie point these two numbers give the free energy directly. Relative to the disordered paramagnet, $H=-34.3$~meV and $S=-0.325\,k$, so
\begin{equation}
G(T_C)=-34.28+0.3246\times86.17=-6.31\ \text{meV per atom},
\end{equation}
or $-0.61$~kJ/mol. Equation \eqref{eq:ghigh} gives the same: $g(1)=-0.0666$, and $86.17\times1.0986\times(-0.0666)=-6.3$~meV.

At 300~K the terms of \eqref{eq:Glow}, multiplied by $kT$, show what governs the low-temperature range. The enthalpy term is $-85.7$~meV and the entropy term is $0.3\times86.17\times1.0986=28.4$~meV. Their sum, $-57.3$~meV, is within about $0.1$~meV of the full value $-57.4$~meV. Thermal disorder of the moments thus contributes very little at this temperature in the model. The rise of $G$ from its value at $T=0$ comes almost entirely from the entropy of the paramagnetic reference.

The free energies for the two conventional values of $p$, in meV per atom, are:
\begin{center}
\begin{tabular}{rcc}
$T$ (K) & $p=0.40$ & $p=0.28$\\
\hline
0 & $-85.7$ & $-81.4$\\
300 & $-57.4$ & $-53.2$\\
1000 & $-6.3$ & $-4.2$\\
1500 & $-1.2$ & $-0.8$
\end{tabular}
\end{center}
With the same $T_C$ and $\beta$, the larger $p$ gives the stronger stabilization at each of these temperatures. The difference is about 4~meV at low temperature and 2~meV at $T_C$. For comparison, the largest truncation differences found above correspond to $0.8$~meV for $p=0.40$ and $1.0$~meV for $p=0.28$. In this example the choice of $p$ therefore matters more at and below $T_C$ than the choice between the truncated series and the full logarithm.

\section*{Computed results}
\begin{verbatim}
Integrals at unit amplitude (entropy in k, enthalpy in k T_C)
truncated: S_low 0.76741 S_high 0.46044 H_low 0.59167 H_high 0.56429
full log : S_low 0.82247 S_high 0.49348 H_low 0.64528 H_high 0.59787
p=0.40: largest |G_trunc-G_full| on test grid = 0.0080 k T_C ln(beta+1)
p=0.28: largest |G_trunc-G_full| on test grid = 0.0101 k T_C ln(beta+1)
Spin-1 ring, 4 sites, field term 0.5 (model energy units)
J=0.2: moment 2.0000 mu_B/site, integral of C/T = 1.098612 k/site
J=1.0: moment 2.0000 mu_B/site, integral of C/T = 1.098612 k/site
Example: T_C = 1000 K, beta = 2 mu_B/atom
ln(beta+1) = 1.098612; k T_C = 86.1733 meV
--- p = 0.40
D = 1.55828; K_low = 1.00858; K_high = 0.70501; K_low/K_high = 1.4306
C just below T_C = 3.0930 k/atom; just above = 2.1620 k/atom
entropy gained above T_C = 0.3246 k/atom, fraction of total = 0.2955
H_total = 0.99457 k T_C = 85.706 meV/atom
H above T_C = 34.282 meV/atom
T =    0 K: G = -85.706 meV/atom
T =  300 K: g = -2.021796, G = -57.422 meV/atom
T = 1000 K: g = -0.066638, G = -6.309 meV/atom
T = 1500 K: g = -0.008455, G = -1.201 meV/atom
in J/mol: H_total = 8269.3, G(T_C) = -608.7
--- p = 0.28
D = 2.34246; K_low = 1.15019; K_high = 0.46900; K_low/K_high = 2.4524
C just below T_C = 3.5272 k/atom; just above = 1.4383 k/atom
entropy gained above T_C = 0.2159 k/atom, fraction of total = 0.1966
H_total = 0.94518 k T_C = 81.449 meV/atom
H above T_C = 22.806 meV/atom
T =    0 K: G = -81.449 meV/atom
T =  300 K: g = -1.872507, G = -53.182 meV/atom
T = 1000 K: g = -0.044330, G = -4.197 meV/atom
T = 1500 K: g = -0.005625, G = -0.799 meV/atom
\end{verbatim}
